# The Minimum Breakdown Voltage of a Gas with a Square-Root Ionization Law: verification in Python

```python
# Result under test: a gas with ionization rate alpha/p = C exp(-D sqrt(p/E))
# and constant cathode yield gamma has the minimum breakdown voltage
#     V_min = (e^2 D^2 / 4C) ln(1 + 1/gamma),   e = base of natural logarithms,
# at p*d = e^2 ln(1 + 1/gamma)/C and E/p = D^2/4.
# alpha: ionizations per cm by one electron; p: pressure (Torr); d: gap (cm);
# E: field (V/cm); gamma: electrons released per ion reaching the cathode.
# C is in 1/(cm Torr), D in (V/(cm Torr))^(1/2), voltages are in V.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import jn_zeros


def avalanche_size(pd, voltage, C, D, pressure=1.0):
    """Electrons at the anode per cathode electron, by integrating dn/dz."""
    gap = pd / pressure
    field = voltage / gap
    alpha = pressure * C * np.exp(-D * np.sqrt(pressure / field))
    sol = solve_ivp(lambda z, n: alpha * n, (0.0, gap), [1.0],
                    method="DOP853", rtol=1e-10, atol=1e-12)
    return sol.y[0, -1]


def breakdown_voltage(pd, C, D, gamma, pressure=1.0):
    """Voltage at which one generation of electrons just replaces itself."""
    def log_gain(voltage):
        size = avalanche_size(pd, voltage, C, D, pressure)
        return np.log(gamma * (size - 1.0))
    return brentq(log_gain, 60.0, 5000.0, xtol=1e-9, rtol=1e-11)


def minimum_from_avalanche(C, D, gamma, pd_low, pd_high):
    best = minimize_scalar(lambda pd: breakdown_voltage(pd, C, D, gamma),
                           bounds=(pd_low, pd_high), method="bounded",
                           options={"xatol": 1e-6})
    return best.x, best.fun


def minimum_of_curve(exponent, target, pd_low, pd_high):
    """Minimum over pd of the voltage that solves exponent(pd, V) = target."""
    def voltage(pd):
        return brentq(lambda v: exponent(pd, v) - target, 20.0, 5000.0,
                      xtol=1e-10, rtol=1e-12)
    best = minimize_scalar(voltage, bounds=(pd_low, pd_high),
                           method="bounded", options={"xatol": 1e-7})
    return best.x, best.fun


def formula_minimum(C, D, gamma):
    log_term = np.log(1 + 1 / gamma)
    return np.e**2 * log_term / C, np.e**2 * D**2 * log_term / (4 * C)


# Rough typical inputs for argon between metal plates
C, D, gamma, pressure, temperature = 29.0, 27.0, 0.05, 1.0, 300.0
L = np.log(1 + 1 / gamma)
pd_min, v_min = formula_minimum(C, D, gamma)
reduced_field = D**2 / 4
gap = pd_min / pressure
field = v_min / gap
alpha = L / gap

# Minimum found from the avalanche itself, for two sets of parameters
pd_num, v_num = minimum_from_avalanche(C, D, gamma, 0.3, 2.0)
assert abs(v_num / v_min - 1) < 1e-6
assert abs(pd_num / pd_min - 1) < 1e-3   # location is soft at a flat minimum
assert abs(v_num / pd_num / reduced_field - 1) < 1e-3
other = (17.0, 20.0, 0.01)
pd_other, v_other = minimum_from_avalanche(*other, 0.9, 4.0)
assert np.allclose((pd_other, v_other), formula_minimum(*other), rtol=1e-3)
assert abs(v_other / formula_minimum(*other)[1] - 1) < 1e-6

# Only the product pd matters: same voltage at five times the pressure
assert abs(breakdown_voltage(pd_min, C, D, gamma, 5.0) / v_min - 1) < 1e-6

# Slope of the breakdown curve
xs, Cs, Ds, Ls = sp.symbols("x C D L", positive=True)
ys = sp.log(Cs * xs / Ls)
slope = sp.diff(Ds**2 * xs / ys**2, xs)
assert sp.simplify(slope - Ds**2 * (ys - 2) / ys**3) == 0

# No breakdown below pd = L/C, however large the voltage
pd_limit = L / C
assert gamma * (avalanche_size(0.99 * pd_limit, 1e9, C, D) - 1) < 1
assert gamma * (avalanche_size(1.01 * pd_limit, 1e9, C, D) - 1) > 1

# Current gain below breakdown: explicit generations against the closed sum
v_below = 0.9 * v_min
size_below = avalanche_size(pd_min, v_below, C, D)
electrons, total = 1.0, 0.0
for generation in range(400):
    total += electrons * size_below
    electrons = gamma * electrons * (size_below - 1)
growth = np.exp(C * pd_min * np.exp(-D * np.sqrt(pd_min / v_below)))
gain_below = gamma * (growth - 1)
current_gain = growth / (1 - gain_below)
assert abs(total / current_gain - 1) < 1e-6
gain_above = gamma * (avalanche_size(pd_min, 1.1 * v_min, C, D) - 1)
assert gain_below < 1 < gain_above

# Least voltage spent per ion pair, found directly from E/alpha
cost = minimize_scalar(lambda u: u / (C * np.exp(-D / np.sqrt(u))),
                       bounds=(20, 1000), method="bounded",
                       options={"xatol": 1e-7})
assert abs(cost.x / reduced_field - 1) < 1e-4
assert abs(cost.fun * L / v_min - 1) < 1e-8

# Shape of the curve on both sides of the minimum
shape = {}
for s in (0.5, 2.0):
    shape[s] = 4 * s / (2 + np.log(s))**2
    measured = breakdown_voltage(s * pd_min, C, D, gamma) / v_min
    assert abs(measured / shape[s] - 1) < 1e-6

# Left end of the trustworthy range of the rate law
u_limit = 700.0
pd_left = L * np.exp(D / np.sqrt(u_limit)) / C
v_left = u_limit * pd_left
assert abs(breakdown_voltage(pd_left, C, D, gamma) / v_left - 1) < 1e-6

# Neglected: first fall through the ionization potential (rough value)
v_ion = 16.0
pd_delay, v_delay = minimum_of_curve(
    lambda x, v: C * x * np.exp(-D * np.sqrt(x / v)) * (1 - v_ion / v),
    L, 0.4, 2.0)
assert abs(v_delay - (v_min + v_ion)) < 1e-5
assert abs(pd_delay / ((v_min + v_ion) / reduced_field) - 1) < 1e-3

# Neglected: uncertain yield, and yield growing as the root of E/p
v_half_yield = formula_minimum(C, D, gamma / 2)[1]
v_double_yield = formula_minimum(C, D, gamma * 2)[1]


def voltage_with_varying_yield(u):
    yield_u = gamma * np.sqrt(u / reduced_field)
    return np.log(1 + 1 / yield_u) * u / (C * np.exp(-D / np.sqrt(u)))


varying = minimize_scalar(voltage_with_varying_yield, bounds=(50, 700),
                          method="bounded", options={"xatol": 1e-6})
assert 60 < varying.x < 690 and varying.fun < v_min

# Neglected: error of the rate constant D
v_larger_D = formula_minimum(C, 1.05 * D, gamma)[1]

# Neglected: hotter gas, where density at given pressure falls as 1/T
hot = 400.0
thin = temperature / hot
pd_hot, v_hot = minimum_of_curve(
    lambda x, v: C * thin * x * np.exp(-D * np.sqrt(thin * x / v)),
    L, 0.5, 3.0)
assert abs(v_hot / v_min - 1) < 1e-8
assert abs(pd_hot / (pd_min * hot / temperature) - 1) < 1e-3

# Neglected: sideways diffusion to the edge of round plates (rough inputs)
diffusion_voltage, radius = 8.0, 10.0
side_loss = diffusion_voltage / field * (jn_zeros(0, 1)[0] / radius)**2
assert side_loss < 0.01 * alpha

# Neglected: field emission, from the tunnelling exponent at a sharp spot
work_function, enhancement = 4.5, 100.0
local_field = enhancement * field * 100.0   # V/m
tunnel_exponent = (4 * np.sqrt(2 * const.m_e)
                   * (work_function * const.e)**1.5
                   / (3 * const.hbar * const.e * local_field))
assert tunnel_exponent > 1000

hartree_volts = const.physical_constants["Hartree energy in eV"][0]
torr_cm_to_pa_m = const.torr * 0.01

print("INPUTS (rough typical values for argon and metal plates)")
print(f"C = {C:.0f} 1/(cm Torr)")
print(f"D = {D:.0f} (V/(cm Torr))^(1/2)")
print(f"gamma = {gamma:.2f} (no unit)")
print(f"pressure = {pressure:.1f} Torr")
print(f"gas temperature = {temperature:.0f} K")
print("RESULTS")
print(f"L = ln(1+1/gamma) = {L:.4f} (no unit)")
print(f"electrons at anode per cathode electron = {np.exp(L):.1f}")
print(f"least pd for any breakdown, L/C = {pd_limit:.4f} Torr cm")
print(f"pd at minimum = {pd_min:.4f} Torr cm")
print(f"pd at minimum, converted = {pd_min*torr_cm_to_pa_m:.4f} Pa m")
print(f"E/p at minimum = {reduced_field:.2f} V/(cm Torr)")
print(f"least energy per ion pair = {cost.fun:.2f} eV")
print(f"V_min from formula = {v_min:.2f} V")
print(f"V_min from integrated avalanche = {v_num:.2f} V")
print(f"V_min, converted = {v_min/hartree_volts:.3f} atomic units")
print(f"pd from integrated avalanche = {pd_num:.4f} Torr cm")
print(f"gap at minimum = {gap:.3f} cm")
print(f"field at minimum = {field:.1f} V/cm")
print(f"alpha at minimum = {alpha:.3f} 1/cm")
print("SECOND PARAMETER SET (test only)")
print(f"C = {other[0]:.0f} 1/(cm Torr), D = {other[1]:.0f} "
      f"(V/(cm Torr))^(1/2), gamma = {other[2]:.2f}")
print(f"V_min: formula {formula_minimum(*other)[1]:.2f} V, "
      f"avalanche {v_other:.2f} V")
print("NEAR BREAKDOWN, pd held at the minimum")
print(f"generation factor M at 0.9 V_min = {gain_below:.3f}")
print(f"current gain at 0.9 V_min = {current_gain:.1f}")
print(f"generation factor M at 1.1 V_min = {gain_above:.3f}")
print("SHAPE OF THE CURVE")
print(f"V/V_min at half the optimal pd = {shape[0.5]:.3f}")
print(f"V/V_min at twice the optimal pd = {shape[2.0]:.3f}")
print(f"rough upper limit of rate law = {u_limit:.0f} V/(cm Torr)")
print(f"limit reached at pd = {pd_left:.3f} Torr cm, V = {v_left:.1f} V")
print("NEGLECTED EFFECTS")
print(f"ionization potential, rough = {v_ion:.0f} V")
print(f"V_min with first-fall delay = {v_delay:.2f} V")
print(f"pd at minimum with delay = {pd_delay:.3f} Torr cm")
print(f"V_min with gamma halved = {v_half_yield:.1f} V")
print(f"V_min with gamma doubled = {v_double_yield:.1f} V")
print(f"V_min, gamma growing as sqrt(E/p) = {varying.fun:.1f} V")
print(f"E/p at that minimum = {varying.x:.0f} V/(cm Torr)")
print(f"V_min with D raised by 5 percent = {v_larger_D:.1f} V")
print(f"at {hot:.0f} K: V_min = {v_hot:.2f} V, pd = {pd_hot:.3f} Torr cm")
print(f"electron diffusion/mobility, rough = {diffusion_voltage:.0f} V")
print(f"plate radius = {radius:.0f} cm")
print(f"side loss / alpha = {side_loss/alpha:.1e} (no unit)")
print(f"work function, rough = {work_function:.1f} eV")
print(f"field enhancement at a sharp spot = {enhancement:.0f}")
print(f"tunnelling exponent there = {tunnel_exponent:.1e} (no unit)")
print("checks complete")
```

Running it gives:

```
INPUTS (rough typical values for argon and metal plates)
C = 29 1/(cm Torr)
D = 27 (V/(cm Torr))^(1/2)
gamma = 0.05 (no unit)
pressure = 1.0 Torr
gas temperature = 300 K
RESULTS
L = ln(1+1/gamma) = 3.0445 (no unit)
electrons at anode per cathode electron = 21.0
least pd for any breakdown, L/C = 0.1050 Torr cm
pd at minimum = 0.7757 Torr cm
pd at minimum, converted = 1.0342 Pa m
E/p at minimum = 182.25 V/(cm Torr)
least energy per ion pair = 46.44 eV
V_min from formula = 141.38 V
V_min from integrated avalanche = 141.38 V
V_min, converted = 5.195 atomic units
pd from integrated avalanche = 0.7757 Torr cm
gap at minimum = 0.776 cm
field at minimum = 182.2 V/cm
alpha at minimum = 3.925 1/cm
SECOND PARAMETER SET (test only)
C = 17 1/(cm Torr), D = 20 (V/(cm Torr))^(1/2), gamma = 0.01
V_min: formula 200.60 V, avalanche 200.60 V
NEAR BREAKDOWN, pd held at the minimum
generation factor M at 0.9 V_min = 0.718
current gain at 0.9 V_min = 54.6
generation factor M at 1.1 V_min = 1.363
SHAPE OF THE CURVE
V/V_min at half the optimal pd = 1.171
V/V_min at twice the optimal pd = 1.103
rough upper limit of rate law = 700 V/(cm Torr)
limit reached at pd = 0.291 Torr cm, V = 203.9 V
NEGLECTED EFFECTS
ionization potential, rough = 16 V
V_min with first-fall delay = 157.38 V
pd at minimum with delay = 0.864 Torr cm
V_min with gamma halved = 172.4 V
V_min with gamma doubled = 111.3 V
V_min, gamma growing as sqrt(E/p) = 137.6 V
E/p at that minimum = 261 V/(cm Torr)
V_min with D raised by 5 percent = 155.9 V
at 400 K: V_min = 141.38 V, pd = 1.034 Torr cm
electron diffusion/mobility, rough = 8 V
plate radius = 10 cm
side loss / alpha = 6.5e-04 (no unit)
work function, rough = 4.5 eV
field enhancement at a sharp spot = 100
tunnelling exponent there = 3.6e+04 (no unit)
checks complete
```
